# Load-line stability of an active–passive metal

A metal with an N-shaped current curve, fed through a resistor, can have two stable steady states at one applied potential. A model with a single variable shows which states survive a disturbance. The setting is a chromium film in dilute sulfuric acid. The current curve and circuit values below are assumed, so the numerical results belong to the model.

## The circuit

Let $E$ be the potential of the metal against a reference electrode, with the ohmic drop removed, and $U$ the applied potential against the same reference. Anodic current is positive. The metal current density $i(E)$, the capacitance $C>0$ and the series resistance $R>0$ all refer to unit area. Three premises hold throughout:

- the surface is uniform;
- $U$, $C$ and $R$ are constant;
- $i$ is a smooth function of the instantaneous $E$.

The current through the resistor charges the interface and feeds the metal reaction:

$$C\frac{dE}{dt}=\frac{U-E}{R}-i(E).$$

A steady state is a crossing of the curve $i(E)$ with the load line $(U-E)/R$, whose slope is $-1/R$. The crossing is called transverse if the two slopes differ there.

**Stop and predict.** Must a steady state on the falling part of $i(E)$ be unstable? Write down yes or no before going on.

## The smallest model

An N-shaped curve rises, falls and rises again, so its slope changes sign twice. The lowest-degree polynomial that can do this is a cubic. With $x=E-E_m$ measured from the midpoint of the falling branch, take

$$i=i_m-gx+kx^3,\qquad g,k>0.$$

The assumed parameters are:

- $E_m=$ 0.1 V and $i_m=$ 3 mA/cm²;
- $g=$ 20 mA/(V cm²) and $k=$ 200 mA/(V³ cm²);
- $C=$ 0.02 mF/cm².

The slope $-g+3kx^2$ vanishes at $x=\pm x_p$, with $x_p=\sqrt{g/(3k)}=$ 183 mV. The current has its peak at $-x_p$ and its valley at $+x_p$:

$$i_{\text{peak}}=i_m+\tfrac23 g x_p,\qquad i_{\text{valley}}=i_m-\tfrac23 g x_p.$$

These are 5.43 and 0.566 mA/cm². Call the side $x<0$ active and the side $x>0$ passive.

Now choose $U=E_m+Ri_m$, so that the load line passes through the midpoint for every $R$. The constant terms cancel:

$$C\frac{dx}{dt}=\left(g-\frac1R\right)x-kx^3.$$

**Stop and predict.** How many steady states are there when $gR<1$, and how many when $gR>1$?

Setting the right side to zero gives $x=0$ for every $R$. The other factor gives

$$x=\pm a,\qquad a=\sqrt{\frac{g-1/R}{k}},$$

which are real and distinct from zero if and only if $gR>1$. There is thus one steady state for $gR<1$ and there are three for $gR>1$.

## Which states are stable?

Differentiate the right side of the equation for $dx/dt$. A small deviation from a steady state evolves as $e^{st}$ to first order, with

$$s(0)=\frac{g-1/R}{C},\qquad s(\pm a)=-\frac{2(g-1/R)}{C}.$$

When three states exist, the middle one has $s>0$ and both outer ones have $s<0$.

The slope of the current curve at the outer states is

$$i'(\pm a)=-g+3ka^2=2g-\frac3R.$$

For $1<gR<\tfrac32$ this slope is negative. The outer states then lie on the falling branch and are still stable, so the answer to the first question is no.

Three assumed resistances show the three cases. Slopes are in mA/(V cm²).

| $R$ / Ω cm² | State | $x$ / mV | $i'$ | $-1/R$ | $s$ / s⁻¹ |
|---|---|---|---|---|---|
| 40 | single | 0 | −20 | −25 | −250 |
| 60 | middle | 0 | −20 | −16.7 | 167 |
| 60 | outer | ± 129 | −10 | −16.7 | −333 |
| 100 | middle | 0 | −20 | −10 | 500 |
| 100 | outer | ± 224 | 10 | −10 | −1000 |

In each row $s$ is negative when $i'$ lies above $-1/R$ and positive when it lies below.

At $R=$ 100 Ω cm² the applied potential is $U=$ 0.400 V. The load line gives the outer currents $i_m\pm a/R$: 5.24 mA/cm² in the active state and 0.764 mA/cm² in the passive state.

## Leaving the middle state

**Stop and predict.** At this last resistance, the metal starts 1 mV on the passive side of the middle state. Where does it end?

Write $\lambda=(g-1/R)/C$, which is positive here. The equation of motion becomes

$$\frac{dx}{dt}=\lambda x\left(1-\frac{x^2}{a^2}\right).$$

For $0<|x|<a$, let $z=x^2/(a^2-x^2)$. The chain rule gives $dz/dt=2\lambda z$, so $z$ grows as $e^{2\lambda t}$. Solving for $x$ with $x(0)=x_0$,

$$x(t)=\frac{x_0e^{\lambda t}}{\sqrt{1+(x_0^2/a^2)\left(e^{2\lambda t}-1\right)}}.$$

As $t\to\infty$, $x$ tends to $+a$ if $x_0>0$ and to $-a$ if $x_0<0$. The metal therefore ends in the passive state. At $x=a/2$ the variable $z$ equals $\tfrac13$, so the time to get halfway is

$$t_{1/2}=\frac1{2\lambda}\ln\frac{a^2-x_0^2}{3x_0^2},$$

which is 9.72 ms. An equal start on the active side takes the same time to reach $-a/2$, because the equation is odd in $x$.

## The general statement

Return to any smooth $i(E)$ and define $F(E)=(U-E)/R-i(E)$, so that $C\,dE/dt=F$. At a steady state $E^*$, a small deviation has the rate

$$s=\frac{F'(E^*)}{C}=-\frac1C\left(\frac1R+i'(E^*)\right).$$

If $F'(E^*)<0$, then $F$ is positive just below $E^*$ and negative just above, and $E$ returns. If $F'(E^*)>0$, the signs are reversed and $E$ departs. Hence:

> A transverse steady state is asymptotically stable if and only if $i'(E^*)>-1/R$.

**Stop and predict.** Suppose an N-shaped curve has exactly three steady states, all transverse. Can the middle one be stable?

On the first rising branch, $i$ stays below its peak value, while $(U-E)/R$ grows without bound as $E\to-\infty$. So $F$ is positive below the lowest steady state. It changes sign at each transverse crossing, and its signs from left to right are $+,-,+,-$. The slope $F'$ is therefore negative at the lowest state, positive at the middle one and negative at the highest. The middle state is unstable and the outer two are stable, as in the cubic model.

## Why "transverse" is needed

Set $gR=1$ in the model. The load line is then tangent to the curve at $x=0$, where $i'=-1/R$ and $s=0$. The remaining equation $C\,dx/dt=-kx^3$ has the solution

$$x(t)=\frac{x_0}{\sqrt{1+2kx_0^2t/C}},$$

which tends to zero. This state is asymptotically stable although the strict inequality fails. A nonzero deviation decays as a power of time instead of exponentially, and the slope criterion does not decide the stability of such a tangent state.